**Mean inverse participation ratio of random-matrix eigenvectors**

For a normalized eigenvector u on N sites, P = Σ|u_i|⁴ has the mean 3/(N+2) in the Gaussian orthogonal ensemble and 2/(N+1) in the unitary one. With strong spin-orbit coupling and time reversal kept, the site density summed over spin gives 3/(2N+1). The program asserts the first two formulas against angular quadrature, and all three against diagonalized random matrices with N = 6, separately for each level rank. It also asserts the fourth radial moments of real and complex Gaussian vectors and the spread of P in the orthogonal and unitary ensembles. A disordered 729-site lattice gives mid-band values of N⟨P⟩ of 3.109 without a field and 2.107 with one flux quantum, close to the ideal 2.992 and 1.997. The program asserts broad ranges for the zero-field value and for the ratio of the two, and that very strong disorder raises the IPR more than tenfold above the orthogonal value. States near the Fermi level give about 3.5, which shows a limit of the random-matrix result. The six samples happen to agree closely here, so the printed error of 0.022 is too small, and about 0.1 is more realistic. These states contain few plane waves, but with random phases this alone would lower the value below 3. The excess grows with disorder and comes largely from the uneven weight of these states on sites of different energy. The output also lists the transport and energy scales of a coherent film patch.

## Numerical verification

```python
"""
Result under test: the mean inverse participation ratio (IPR) P = sum_i |u_i|^4
of a normalized eigenvector u on N sites is
    3/(N+2)   Gaussian orthogonal ensemble (GOE, real vectors),
    2/(N+1)   Gaussian unitary ensemble (GUE, complex vectors),
    3/(2N+1)  symplectic ensemble (GSE), site density summed over two spins.
All three are compared with diagonalized random matrices, and the first two
also with angular integrals and with a disordered lattice in the rough regime
of amorphous indium oxide. Lattice energies are in eV and lengths in nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad

rng = np.random.default_rng(2718)


def goe_mean(n):
    return 3 / (n + 2)


def gue_mean(n):
    return 2 / (n + 1)


def gse_mean(n):
    return 3 / (2 * n + 1)


def goe_std(n):
    second = (9 * n + 96) / ((n + 2) * (n + 4) * (n + 6))
    return np.sqrt(second - goe_mean(n) ** 2)


def gue_std(n):
    second = (4 * n + 20) / ((n + 1) * (n + 2) * (n + 3))
    return np.sqrt(second - gue_mean(n) ** 2)


# ---- Angular integrals over the unit sphere, from the definition ----
def real_sphere_ipr(n):
    top = quad(lambda a: np.cos(a) ** 4 * np.sin(a) ** (n - 2),
               0, np.pi, epsabs=1e-13, limit=200)[0]
    norm = quad(lambda a: np.sin(a) ** (n - 2),
                0, np.pi, epsabs=1e-13, limit=200)[0]
    return n * top / norm


def complex_sphere_ipr(n):
    # n complex components are 2n real ones; x1 and x2 form the first.
    def weight(b, a):
        return np.sin(a) ** (2 * n - 2) * np.sin(b) ** (2 * n - 3)

    def integrand(b, a):
        density = np.cos(a) ** 2 + (np.sin(a) * np.cos(b)) ** 2
        return density ** 2 * weight(b, a)
    top = dblquad(integrand, 0, np.pi, 0, np.pi)[0]
    norm = dblquad(weight, 0, np.pi, 0, np.pi)[0]
    return n * top / norm


for n in (2, 3, 10, 729):
    assert abs(real_sphere_ipr(n) / goe_mean(n) - 1) < 1e-6
for n in (2, 3, 10):
    assert abs(complex_sphere_ipr(n) / gue_mean(n) - 1) < 1e-6

# Fourth radial moments of real and complex Gaussian vectors.
for n in (2, 6, 10):
    real_r4 = (quad(lambda r: r ** (n + 3) * np.exp(-r * r / 2), 0, np.inf)[0]
               / quad(lambda r: r ** (n - 1) * np.exp(-r * r / 2), 0, np.inf)[0])
    complex_r4 = (quad(lambda r: r ** (2 * n + 3) * np.exp(-r * r), 0, np.inf)[0]
                  / quad(lambda r: r ** (2 * n - 1) * np.exp(-r * r), 0, np.inf)[0])
    assert abs(real_r4 / (n * (n + 2)) - 1) < 1e-6
    assert abs(complex_r4 / (n * (n + 1)) - 1) < 1e-6

# ---- Diagonalized random matrices ----
small_n, samples = 6, 20000


def complex_normal(count):
    shape = (count, small_n, small_n)
    return (rng.normal(size=shape) + 1j * rng.normal(size=shape)) / np.sqrt(2)


def dagger(m):
    return np.conj(np.swapaxes(m, 1, 2))


g = rng.normal(size=(samples, small_n, small_n))
vectors = np.linalg.eigh((g + np.swapaxes(g, 1, 2)) / 2)[1]
goe_ipr = np.sum(vectors ** 4, axis=1)
g = complex_normal(samples)
vectors = np.linalg.eigh((g + dagger(g)) / 2)[1]
gue_ipr = np.sum(np.abs(vectors) ** 4, axis=1)

# Self-dual quaternion matrices: a Hermitian, b complex antisymmetric.
g, q = complex_normal(samples // 2), complex_normal(samples // 2)
a, b = (g + dagger(g)) / 2, (q - np.swapaxes(q, 1, 2)) / 2
h = np.concatenate([np.concatenate([a, b], axis=2),
                    np.concatenate([-b.conj(), a.conj()], axis=2)], axis=1)
assert np.allclose(h, dagger(h))
vectors = np.linalg.eigh(h)[1]
density = (np.abs(vectors[:, :small_n]) ** 2
           + np.abs(vectors[:, small_n:]) ** 2)
gse_ipr = np.sum(density ** 2, axis=1)

for data, expected in ((goe_ipr, goe_mean(small_n)),
                       (gue_ipr, gue_mean(small_n)),
                       (gse_ipr, gse_mean(small_n))):
    # Each level rank is tested separately, with five standard errors.
    error = data.std(axis=0, ddof=1) / np.sqrt(len(data))
    assert np.all(np.abs(data.mean(axis=0) - expected) < 5 * error)
# Sampling error of a standard deviation is about one percent here.
assert abs(goe_ipr[:, 0].std() / goe_std(small_n) - 1) < 0.05
assert abs(gue_ipr[:, 0].std() / gue_std(small_n) - 1) < 0.05

# ---- Disordered lattice: rough regime of amorphous indium oxide ----
spacing = 0.33             # nm
mass_ratio = 0.3           # effective mass / electron mass
carriers = 0.5             # per nm^3, i.e. 5e20 per cm^3
disorder = 4.0             # eV, full width of the uniform site-energy spread
side = 9                   # sites per edge of the periodic block
sites = side ** 3
hbar2_2m = const.hbar ** 2 / (2 * mass_ratio * const.m_e) / const.e * 1e18
hopping = hbar2_2m / spacing ** 2
block = side * spacing


def angle_x(x, y):
    return -2 * np.pi * y / side if x == side - 1 else 0.0


def angle_y(x):
    return 2 * np.pi * x / side ** 2


# Every xy plaquette, including those across the boundary, has equal flux.
for x in range(side):
    for y in range(side):
        loop = (angle_x(x, y) + angle_y((x + 1) % side)
                - angle_x(x, (y + 1) % side) - angle_y(x))
        assert abs(np.exp(1j * loop) - np.exp(2j * np.pi / side ** 2)) < 1e-12


def lattice_states(width, with_flux):
    h = np.zeros((sites, sites), dtype=complex if with_flux else float)

    def index(x, y, z):
        return ((x % side) * side + y % side) * side + z % side
    for x in range(side):
        for y in range(side):
            for z in range(side):
                i = index(x, y, z)
                for j, angle in ((index(x + 1, y, z), angle_x(x, y)),
                                 (index(x, y + 1, z), angle_y(x)),
                                 (index(x, y, z + 1), 0.0)):
                    amp = -hopping * (np.exp(1j * angle) if with_flux else 1)
                    h[j, i] = amp
                    h[i, j] = np.conj(amp)
    h[np.diag_indices(sites)] = (6 * hopping
                                 + rng.uniform(-width / 2, width / 2, sites))
    return np.linalg.eigh(h)[1]


def scaled_ipr(v):
    return sites * np.mean(np.sum(np.abs(v) ** 4, axis=0))


def plane_wave_number(v):
    waves = np.fft.fftn(v.reshape(side, side, side, -1), axes=(0, 1, 2))
    weight = np.abs(waves) ** 2 / sites
    return np.mean(1 / np.sum(weight ** 2, axis=(0, 1, 2)))


occupied = round(carriers * block ** 3 / 2)
fermi = slice(occupied - 4, occupied + 4)
centre = slice(sites // 2 - 73, sites // 2 + 73)
runs = 6
centre_real, centre_flux, fermi_real = [], [], []
waves_centre, waves_fermi = [], []
for _ in range(runs):
    v = lattice_states(disorder, False)
    centre_real.append(scaled_ipr(v[:, centre]))
    fermi_real.append(scaled_ipr(v[:, fermi]))
    waves_centre.append(plane_wave_number(v[:, centre]))
    waves_fermi.append(plane_wave_number(v[:, fermi]))
    v = lattice_states(disorder, True)
    centre_flux.append(scaled_ipr(v[:, centre]))
strong_disorder = 40.0
localized = scaled_ipr(lattice_states(strong_disorder, False)[:, centre])
ratio = np.mean(centre_real) / np.mean(centre_flux)
# Disorder raises the mid-band IPR somewhat above the ideal value.
assert 2.7 < np.mean(centre_real) < 3.9
assert 1.4 < ratio < 1.7
assert localized > 10 * sites * goe_mean(sites)
assert np.mean(waves_fermi) < 0.25 * np.mean(waves_centre)

# ---- Transport scales at the Fermi level, Born approximation ----
k_fermi = (3 * np.pi ** 2 * carriers) ** (1 / 3)
e_fermi = hbar2_2m * k_fermi ** 2
dos = k_fermi / (4 * np.pi ** 2 * hbar2_2m)      # per eV, nm^3 and spin
grid = 120
k = 2 * np.pi * (np.arange(grid) + 0.5) / grid
band = 2 * hopping * (1 - np.cos(k))
energy = band[:, None, None] + band[None, :, None] + band[None, None, :]
half_width = 0.1
dos_lattice = (np.mean(np.abs(energy - e_fermi) < half_width)
               / (2 * half_width * spacing ** 3))
assert abs(dos_lattice / dos - 1) < 0.2          # band is not quite parabolic
rate = 2 * np.pi * disorder ** 2 / 12 * spacing ** 3 * dos   # hbar/tau, eV
hbar_v = 2 * hbar2_2m * k_fermi
free_path = hbar_v / rate
mobility = const.e * free_path * 1e-9 / (const.hbar * k_fermi * 1e9) * 1e4

# ---- Coherent patch of film ----
patch, thickness, temperature = 100.0, 10.0, 4.0
patch_volume = patch ** 2 * thickness
patch_sites = patch_volume / spacing ** 3
thouless = hbar_v * free_path / 3 / patch ** 2
level_gap = 1 / (dos * patch_volume)
sheet_siemens = (carriers * 1e27 * const.e * mobility * 1e-4
                 * thickness * 1e-9)
conductance = sheet_siemens * const.h / const.e ** 2
# The Einstein relation connects the Drude and diffusion descriptions.
assert abs(4 * np.pi * thouless / level_gap / conductance - 1) < 1e-6


def flux_field(length):
    return const.h / (const.e * (length * 1e-9) ** 2)


def sem(values):
    return np.std(values, ddof=1) / np.sqrt(len(values))


kt = const.k * temperature / const.e
print(f"Random matrices: N = {small_n}, GOE/GUE samples = {samples}")
print(f"GOE mean IPR: sampled {goe_ipr.mean():.4f}, formula {goe_mean(small_n):.4f}")
print(f"GUE mean IPR: sampled {gue_ipr.mean():.4f}, formula {gue_mean(small_n):.4f}")
print(f"GSE mean IPR: sampled {gse_ipr.mean():.4f}, formula {gse_mean(small_n):.4f}")
print(f"GOE IPR std: sampled {goe_ipr[:, 0].std():.4f}, formula {goe_std(small_n):.4f}")
print(f"GUE IPR std: sampled {gue_ipr[:, 0].std():.4f}, formula {gue_std(small_n):.4f}")
print(f"Lattice spacing = {spacing:.2f} nm, mass ratio = {mass_ratio:.1f}")
print(f"Hopping = {hopping:.3f} eV, disorder width = {disorder:.1f} eV")
print(f"Block: N = {sites} sites, edge = {block:.2f} nm, runs = {runs}")
print(f"GOE formula for block: IPR = {goe_mean(sites):.6f}")
print(f"GUE formula for block: IPR = {gue_mean(sites):.6f}")
print(f"Formula N*IPR: GOE {sites*goe_mean(sites):.3f}, GUE {sites*gue_mean(sites):.3f}")
print(f"Relative std of one state: GOE {goe_std(sites)/goe_mean(sites):.4f}, "
      f"GUE {gue_std(sites)/gue_mean(sites):.4f}")
print(f"Mid-band N*IPR, no field = {np.mean(centre_real):.3f} +- {sem(centre_real):.3f}")
print(f"Mid-band N*IPR, one flux quantum = {np.mean(centre_flux):.3f} +- {sem(centre_flux):.3f}")
print(f"Mid-band ratio = {ratio:.3f}, formula {goe_mean(sites)/gue_mean(sites):.3f}")
print(f"Fermi-level N*IPR, no field = {np.mean(fermi_real):.3f} +- {sem(fermi_real):.3f}")
print(f"Occupied orbitals in block = {occupied}")
print(f"Plane waves per state: mid-band {np.mean(waves_centre):.1f}, "
      f"Fermi level {np.mean(waves_fermi):.1f}")
print(f"Mid-band N*IPR at disorder {strong_disorder:.0f} eV = {localized:.1f}")
print(f"Carrier density = {carriers*1e21:.1e} cm^-3")
print(f"Fermi energy above band bottom = {e_fermi:.3f} eV")
print(f"Fermi wave number = {k_fermi:.3f} nm^-1")
print(f"Born mean free path = {free_path:.2f} nm, kF*l = {k_fermi*free_path:.1f}")
print(f"Born mobility = {mobility:.1f} cm2/Vs")
print(f"Lattice/parabolic density of states = {dos_lattice/dos:.3f}")
print(f"Field for one flux quantum in block = {flux_field(block):.0f} T")
print(f"Patch edge = {patch:.0f} nm, thickness = {thickness:.0f} nm")
print(f"Patch sites N = {patch_sites:.3e}")
print(f"Ideal mean IPR for patch: GOE {goe_mean(patch_sites):.3e}, GUE {gue_mean(patch_sites):.3e}")
print(f"Ideal mean IPR for patch, strong spin-orbit = {gse_mean(patch_sites):.3e}")
print(f"Field for one flux quantum in patch = {flux_field(patch):.3f} T")
print(f"Patch sheet resistance = {1/sheet_siemens:.0f} ohm")
print(f"Patch sheet conductance = {conductance:.1f} e^2/h")
print(f"Patch Thouless energy = {thouless*1e3:.4f} meV")
print(f"Patch level spacing per spin = {level_gap*1e3:.4f} meV")
print(f"Thermal energy at {temperature:.0f} K = {kt*1e3:.4f} meV")
print("PASS")
```

Running it gives:

```
Random matrices: N = 6, GOE/GUE samples = 20000
GOE mean IPR: sampled 0.3748, formula 0.3750
GUE mean IPR: sampled 0.2858, formula 0.2857
GSE mean IPR: sampled 0.2310, formula 0.2308
GOE IPR std: sampled 0.1252, formula 0.1250
GUE IPR std: sampled 0.0750, formula 0.0753
Lattice spacing = 0.33 nm, mass ratio = 0.3
Hopping = 1.166 eV, disorder width = 4.0 eV
Block: N = 729 sites, edge = 2.97 nm, runs = 6
GOE formula for block: IPR = 0.004104
GUE formula for block: IPR = 0.002740
Formula N*IPR: GOE 2.992, GUE 1.997
Relative std of one state: GOE 0.0600, GUE 0.0369
Mid-band N*IPR, no field = 3.109 +- 0.008
Mid-band N*IPR, one flux quantum = 2.107 +- 0.007
Mid-band ratio = 1.476, formula 1.498
Fermi-level N*IPR, no field = 3.463 +- 0.022
Occupied orbitals in block = 7
Plane waves per state: mid-band 119.0, Fermi level 8.3
Mid-band N*IPR at disorder 40 eV = 221.2
Carrier density = 5.0e+20 cm^-3
Fermi energy above band bottom = 0.766 eV
Fermi wave number = 2.455 nm^-1
Born mean free path = 4.23 nm, kF*l = 10.4
Born mobility = 26.2 cm2/Vs
Lattice/parabolic density of states = 1.096
Field for one flux quantum in block = 469 T
Patch edge = 100 nm, thickness = 10 nm
Patch sites N = 2.783e+06
Ideal mean IPR for patch: GOE 1.078e-06, GUE 7.187e-07
Ideal mean IPR for patch, strong spin-orbit = 5.391e-07
Field for one flux quantum in patch = 0.414 T
Patch sheet resistance = 477 ohm
Patch sheet conductance = 54.1 e^2/h
Patch Thouless energy = 0.0879 meV
Patch level spacing per spin = 0.0204 meV
Thermal energy at 4 K = 0.3447 meV
PASS
```
